**Two equal modes and the polar–spacer motif of hafnia**

Oxygen planes in fluorite-derived HfO$_2$ move relative to Hf by $u_n=G+(-1)^nY$, where $G$ and $Y$ are the zone-centre and zone-boundary amplitudes and $n$ numbers the planes. The program asserts that both patterns are normal modes of a 12-atom lattice model for four random sets of spring constants, and that the zone-boundary pattern exerts no force on Hf. It also asserts that a directly built eight-plane motif contains two equal Fourier amplitudes and no others. Sums over atomic dipoles are compared with the polarization formulas for equal and unequal oxygen charges. For $G=Y=0.025$ nm, the output shows alternate shifts of 0.050 nm and zero, and a polarization of $-60.4\ \mu$C/cm$^2$ for an oxygen charge of $-2.5e$. Further lines give the four sign variants and the sizes of effects left out of the ideal motif, including amplitude mismatch, thermal motion and an applied field.

## Numerical check

```python
"""Polar-layer / spacer-layer motif in fluorite-derived HfO2.

Result under test: oxygen planes stacked along y, displaced along z relative
to Hf by a zone-centre mode (amplitude G) and a zone-boundary mode (amplitude
Y, wavevector 2 pi/a along y), move by G+Y and G-Y alternately. Equal
amplitudes leave every second plane undisplaced and the others moved by 2G.
The polarization is P = -8 Z e G / V for oxygen charge -Z e and cell volume V.
Lengths are in nm, masses in atomic mass units unless stated otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const

# ---------- inputs: rough, hafnia-like round values ----------
a = 0.51                  # cubic cell edge, nm
G = Y = 0.025             # mode amplitudes, nm
Z = 2.5                   # size of oxygen dynamical charge, units of e
m_hf, m_o = 178.5, 16.0   # atomic masses, u
volume = a**3
to_uC_cm2 = const.e / 1e-18 * 100     # e/nm^2 -> uC/cm^2

# ---------- 12-atom fluorite cell ----------
hf_sites = [(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)]
o_sites = list(itertools.product((.25, .75), repeat=3))
sites = np.array(hf_sites + o_sites, dtype=float)
is_o = np.arange(12) >= 4
mass = np.where(is_o, m_o, m_hf)
plane_1 = is_o & (sites[:, 1] == .25)
plane_2 = is_o & (sites[:, 1] == .75)
sx, sy, sz = np.where(sites[is_o] < .5, 1.0, -1.0).T


def oxygen_pattern(values, axis):
    u = np.zeros((12, 3))
    u[is_o, axis] = values
    return u


def relative_to_hf(u):
    return u - u[~is_o].mean(axis=0)


def plane_shifts(u):
    """Common z shift of each oxygen plane; checks that it is common."""
    rel = relative_to_hf(u)[:, 2]
    for plane in (plane_1, plane_2):
        assert np.ptp(rel[plane]) < 1e-12
    return rel[plane_1].mean(), rel[plane_2].mean()


def polarization(u, charges):
    """z polarization from the sum over all atomic dipoles, uC/cm^2."""
    assert abs(charges.sum()) < 1e-12
    return charges @ u[:, 2] / volume * to_uC_cm2


uniform_o = oxygen_pattern(1.0, 2)
centre = uniform_o - (mass @ uniform_o) / mass.sum()   # centre of mass fixed
boundary = oxygen_pattern(sy, 2)
staggered = oxygen_pattern(sx * sy * sz, 2)   # zone-centre, mixed in plane
tetragonal = oxygen_pattern(sy * sz, 0)       # transverse shift along x

# ---------- Bloch phases under the primitive fcc translations ----------
for shift in ((0, .5, .5), (.5, .5, 0), (.5, 0, .5)):
    phase = np.exp(2j * np.pi * shift[1]).real
    for i in range(12):
        target = (sites[i] + shift) % 1
        j = int(np.argmin(np.abs(sites - target).sum(axis=1)))
        assert np.allclose(sites[j], target)
        assert np.allclose(boundary[j], phase * boundary[i])
        assert np.allclose(centre[j], centre[i])
        assert np.allclose(staggered[j], staggered[i])


# ---------- lattice dynamics with arbitrary springs ----------
def force_constants(springs):
    """springs: pair type -> (longitudinal, transverse) stiffness."""
    reach = {0: np.sqrt(.5), 1: np.sqrt(3) / 4, 2: .5}
    K = np.zeros((12, 3, 12, 3))
    for i in range(12):
        for j in range(12):
            kind = int(is_o[i]) + int(is_o[j])
            for image in itertools.product((-1, 0, 1), repeat=3):
                r = sites[j] + image - sites[i]
                dist = np.linalg.norm(r)
                if abs(dist - reach[kind]) > 1e-9:
                    continue
                along = np.outer(r, r) / dist**2
                k_long, k_trans = springs[kind]
                phi = k_long * along + k_trans * (np.eye(3) - along)
                K[i, :, j, :] -= phi
                K[i, :, i, :] += phi
    return K.reshape(36, 36)


def mode_residual(K, u):
    """Relative distance of u from being a normal mode."""
    root_m = np.repeat(np.sqrt(mass), 3)
    D = K / np.outer(root_m, root_m)
    w = root_m * u.ravel()
    w = w / np.linalg.norm(w)
    Dw = D @ w
    return np.linalg.norm(Dw - (w @ Dw) * w) / np.linalg.norm(D, 2)


rng = np.random.default_rng(3)
worst = 0.0
least_bad = np.inf
for trial in range(4):
    K = force_constants({k: rng.uniform(.2, 1.5, 2) for k in range(3)})
    for mode in (centre, boundary, staggered, tetragonal):
        worst = max(worst, mode_residual(K, mode))
    # oxygen moving alone at the zone centre is not a normal mode
    least_bad = min(least_bad, mode_residual(K, uniform_o))
    force_b = (K @ boundary.ravel()).reshape(12, 3)[~is_o]
    force_c = (K @ uniform_o.ravel()).reshape(12, 3)[~is_o]
    assert np.abs(force_b).max() < 1e-12
    assert np.abs(force_c[:, 2]).min() > 0.1
assert worst < 1e-12
assert least_bad > 1e-3

# ---------- the superposition ----------
motif = G * centre + Y * boundary
u_polar, u_spacer = plane_shifts(motif)
assert np.isclose(u_polar, 2 * G) and abs(u_spacer) < 1e-14
hf_shift = motif[~is_o, 2].mean()
s = 2 * m_o / (m_hf + 2 * m_o)
assert np.isclose(hf_shift, -s * G)
spacer_lab = motif[plane_2, 2].mean()
assert np.isclose(spacer_lab, hf_shift)

# inverse: build the motif by hand in eight planes and Fourier analyse it
stack = np.array([2 * G, 0.0] * 4)
spectrum = np.fft.fft(stack) / len(stack)
assert np.allclose(spectrum[[0, 4]], [G, Y])
assert np.allclose(np.delete(spectrum, [0, 4]), 0)

# different in-plane patterns: no plane is left at rest
mixed = relative_to_hf(G * staggered + Y * boundary)[:, 2]
moved = [int(np.sum(np.abs(mixed[p]) > 1e-12)) for p in (plane_1, plane_2)]
assert moved == [2, 2]

# ---------- polarization and the four variants ----------
charges = np.where(is_o, -Z, 2 * Z)
P = polarization(motif, charges)
assert np.isclose(P, -8 * Z * G / volume * to_uC_cm2)
P_polar_half = -Z * relative_to_hf(motif)[plane_1, 2].sum() \
    / (volume / 2) * to_uC_cm2
variants = []
for g_sign, y_sign in itertools.product((1, -1), repeat=2):
    u = g_sign * G * centre + y_sign * Y * boundary
    variants.append((g_sign, y_sign, *plane_shifts(u),
                     polarization(u, charges)))
    assert np.isclose(variants[-1][4], g_sign * P)
    resting = 3 if g_sign == y_sign else 2
    assert abs(variants[-1][resting]) < 1e-14

# ---------- sizes of neglected effects ----------
# amplitude mismatch
r = 0.9
p_mis, s_mis = plane_shifts(G * centre + r * G * boundary)
assert np.isclose(s_mis / p_mis, (1 - r) / (1 + r))

# equal mass-weighted normal coordinates instead of equal displacements
norm_c = np.sqrt(np.sum(mass[:, None] * centre**2))
norm_b = np.sqrt(np.sum(mass[:, None] * boundary**2))
r_mass = np.sqrt(m_hf / (m_hf + 2 * m_o))
p_mw, s_mw = plane_shifts(centre / norm_c + boundary / norm_b)
assert np.isclose(s_mw / p_mw, (1 - r_mass) / (1 + r_mass))

# polar-plane oxygen charge lower by 10 %, Hf charge restoring neutrality
Z1, Z2 = 0.9 * Z, Z
uneven = np.where(plane_1, -Z1, np.where(plane_2, -Z2, Z1 + Z2))
P_uneven = polarization(relative_to_hf(motif), uneven)
P_formula = -4 / volume * ((Z1 + Z2) * G + (Z1 - Z2) * Y) * to_uC_cm2
assert np.isclose(P_uneven, P_formula)

# transverse tetragonal oxygen shift
t_shift = 0.03
full = relative_to_hf(motif + t_shift * tetragonal)
spacer_total = np.linalg.norm(full[plane_2], axis=1).max()
assert np.abs(full[plane_2, 2]).max() < 1e-14
assert abs(full[plane_2, 0].mean()) < 1e-14
assert abs(full[plane_1, 0].mean()) < 1e-14

# thermal vibration of one oxygen coordinate, harmonic oscillator
T, quantum_meV = 358.0, 40.0
quantum = quantum_meV * 1e-3 * const.e
zero_point = const.hbar**2 / (2 * m_o * const.atomic_mass * quantum)
x = quantum / (const.k * T)
u_thermal = np.sqrt(zero_point / np.tanh(x / 2)) * 1e9
levels = np.arange(400)
weights = np.exp(-x * levels)
level_mean = np.sum(weights * (2 * levels + 1)) / weights.sum()
assert np.isclose(u_thermal, np.sqrt(zero_point * level_mean) * 1e9)

# field-induced uniform oxygen shift from the lattice permittivity
field_MV_cm, eps_lattice = 3.0, 25.0
P_field = const.epsilon_0 * eps_lattice * field_MV_cm * 1e8 * 100
u_field = P_field / to_uC_cm2 * volume / (8 * Z)
assert np.isclose(abs(polarization(u_field * centre, charges)), P_field)

# ---------- printed numbers ----------
print(f"cell edge a = {a:.3f} nm")
print(f"oxygen plane spacing = {a / 2:.3f} nm")
print(f"cell volume = {volume:.4f} nm^3")
print(f"amplitudes G = {G:.4f} nm, Y = {Y:.4f} nm")
print(f"oxygen charge = {-Z:.2f} e")
print(f"masses Hf, O = {m_hf:.1f}, {m_o:.1f} u")
print(f"mass fraction s = {s:.4f}")
print(f"worst normal-mode residual = {worst:.1e}")
print(f"least residual, O moving alone at q=0 = {least_bad:.1e}")
print(f"polar plane shift relative to Hf = {u_polar:.4f} nm")
print(f"spacer plane shift relative to Hf = {abs(u_spacer):.4f} nm")
print(f"Hf shift, centre of mass fixed = {hf_shift:.4f} nm")
print(f"spacer O shift, centre of mass fixed = {spacer_lab:.4f} nm")
print(f"Fourier amplitude at q=0 = {spectrum[0].real:.4f} nm")
print(f"Fourier amplitude at q=pi/d = {spectrum[4].real:.4f} nm")
print(f"staggered case: moving O per plane = {moved[0]}, {moved[1]} of 4")
print(f"polarization P = {P:.1f} uC/cm2")
print(f"P assigned to polar half-cell = {P_polar_half:.1f} uC/cm2")
print("variants: sign G, sign Y, plane 1 (nm), plane 2 (nm), P (uC/cm2)")
for gs, ys, u1, u2, pol in variants:
    print(f"  {gs:+d} {ys:+d} {u1 + 0.0:+.3f} {u2 + 0.0:+.3f} {pol:+.1f}")
print(f"mismatch Y/G = {r:.2f}: polar shift = {p_mis:.4f} nm")
print(f"  spacer shift = {s_mis:.4f} nm, ratio = {s_mis / p_mis:.4f}")
print(f"equal mass-weighted coordinates: Y/G = {r_mass:.4f}")
print(f"  spacer/polar ratio = {s_mw / p_mw:.4f}")
print(f"polar-plane charge = {-Z1:.2f} e: P = {P_uneven:.1f} uC/cm2")
print(f"tetragonal shift along x (rough input) = {t_shift:.3f} nm")
print(f"  total spacer O displacement = {spacer_total:.3f} nm")
print(f"temperature = {T:.0f} K, vibration quantum = {quantum_meV:.0f} meV")
print(f"  rms thermal O displacement = {u_thermal:.4f} nm")
print(f"field = {field_MV_cm:.1f} MV/cm, lattice eps_r = {eps_lattice:.0f}")
print(f"  induced P = {P_field:.2f} uC/cm2")
print(f"  induced O shift relative to Hf = {u_field:.4f} nm")
print("OK")
```

It prints:

```
cell edge a = 0.510 nm
oxygen plane spacing = 0.255 nm
cell volume = 0.1327 nm^3
amplitudes G = 0.0250 nm, Y = 0.0250 nm
oxygen charge = -2.50 e
masses Hf, O = 178.5, 16.0 u
mass fraction s = 0.1520
worst normal-mode residual = 2.5e-16
least residual, O moving alone at q=0 = 8.5e-02
polar plane shift relative to Hf = 0.0500 nm
spacer plane shift relative to Hf = 0.0000 nm
Hf shift, centre of mass fixed = -0.0038 nm
spacer O shift, centre of mass fixed = -0.0038 nm
Fourier amplitude at q=0 = 0.0250 nm
Fourier amplitude at q=pi/d = 0.0250 nm
staggered case: moving O per plane = 2, 2 of 4
polarization P = -60.4 uC/cm2
P assigned to polar half-cell = -120.8 uC/cm2
variants: sign G, sign Y, plane 1 (nm), plane 2 (nm), P (uC/cm2)
  +1 +1 +0.050 -0.000 -60.4
  +1 -1 -0.000 +0.050 -60.4
  -1 +1 +0.000 -0.050 +60.4
  -1 -1 -0.050 +0.000 +60.4
mismatch Y/G = 0.90: polar shift = 0.0475 nm
  spacer shift = 0.0025 nm, ratio = 0.0526
equal mass-weighted coordinates: Y/G = 0.9209
  spacer/polar ratio = 0.0412
polar-plane charge = -2.25 e: P = -54.4 uC/cm2
tetragonal shift along x (rough input) = 0.030 nm
  total spacer O displacement = 0.030 nm
temperature = 358 K, vibration quantum = 40 meV
  rms thermal O displacement = 0.0076 nm
field = 3.0 MV/cm, lattice eps_r = 25
  induced P = 6.64 uC/cm2
  induced O shift relative to Hf = 0.0027 nm
OK
```
